**Screening and supercritical charge in neutral graphene: numerical tests**

The program tests the static polarisability \(\Pi=q/(4\hbar v)\), the dielectric constant \(\epsilon=1+\pi\alpha/2\), and the linear-screening threshold \(\beta=Z\alpha/\epsilon=1/2\) for a centre of charge \(Ze\). Here \(q\) is the wavevector, \(v\) the Dirac velocity and \(\alpha=e^2/(4\pi\varepsilon_0\hbar v)\) the bare coupling of a suspended sheet. It asserts that the transition integral, done in polar coordinates, gives \(\hbar v\Pi/q=1/4\), and that a honeycomb-lattice sum approaches the same value at small \(q\). By diagonalising a discretised radial Hamiltonian, it asserts that levels with angular momentum 1/2 cross zero energy at the derived disc radii for \(\beta=0.55\) and \(0.986\), to within 0.05 in the logarithm of the radius. It also asserts that no level crosses for \(\beta=0.49\) with angular momentum 1/2, or for \(\beta=0.986\) with angular momentum 3/2, in a disc \(e^{25}\) times the core radius. Further assertions cover the Fourier transform of the potential, the thermal and doped limits of the response, and the logarithmic growth of the exchange correction. For \(v=10^6\) m/s the output gives \(\epsilon=4.44\) and, in linear screening, a threshold charge of 1.014. Summing the induced charge to all orders, which this program does not do, raises the threshold to about 1.35 and gives \(\beta\approx0.44\) for \(Z=1\). So \(Z=1\) lies clearly below threshold and \(Z=2\) above it. For \(Z=2\) and \(j=+1/2\), the first two crossing radii are 2.93 and 118 nm with the flat core, the edge condition and the infinite-sheet dielectric constant used here. Other cores and edges shift them strongly, and with the same edge \(j=-1/2\) has a crossing in between, at about 10 nm. Temperature and residual doping barely change the response at a wavevector of one over the first \(j=+1/2\) radius, but raise it 16- to 17-fold at one over the second. Even so, either effect moves the first crossing outward, to roughly 5 to 7 nm, because the potential also contains smaller wavevectors, which are screened more strongly.

## Verification by program

```python
# Result under test: neutral graphene (Dirac cones, 2 spins x 2 valleys) has
# static polarisability Pi(q) = q/(4 hbar v), hence eps = 1 + pi*alpha/2 with
# alpha = e^2/(4 pi eps0 hbar v).  To linear order, Z e acts with the screened
# coupling beta = Z*alpha/eps, and is supercritical when beta > 1/2: levels
# cross zero energy without limit as the sheet grows.
# Symbols: q wavevector, v Dirac velocity, j angular momentum, r0 core radius,
# R disc radius, gamma = sqrt(beta^2 - 1/4).  Units: nm and eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.special import ellipe, ellipk, expit, j0, j1

velocity = 1.0e6            # m/s, rough typical value
bond = 0.142                # nm, rough typical value
core = 0.5                  # nm, chosen core radius
temperature = 300.0         # K
density_cm2 = 1.0e11        # cm^-2, rough residual density
SPINS, VALLEYS = 2, 2
hv = const.hbar * velocity / const.e * 1e9                     # eV nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
kT = const.k * temperature / const.e                           # eV
alpha = coulomb / hv
eps = 1 + np.pi * alpha / 2


def polar_polarisability():
    """hv*Pi/q from the transition sum, in polar coordinates, with q = 1.
    Only the half-plane k < k' is integrated; the other half is its mirror."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    total = 0.0
    for start in (0.0, np.pi / 2):
        for node, weight in zip(nodes, weights):
            phi = start + np.pi / 4 * (node + 1)
            t_max = 1 / (1 + 2 * max(0.0, -np.cos(phi)))
            t = t_max * (nodes + 1) / 2
            k = t / (1 - t)
            k2 = np.sqrt(k**2 + 1 + 2 * k * np.cos(phi))
            cosine = (k + np.cos(phi)) / k2
            f = k * (1 - cosine) / (k + k2) / (1 - t)**2
            total += np.pi / 4 * weight * t_max / 2 * np.dot(weights, f)
    # factor 2 for phi in (pi, 2 pi), factor 2 for the mirrored half-plane
    return SPINS * VALLEYS * 4 * total / (2 * np.pi)**2


pi_numeric = polar_polarisability()
assert abs(pi_numeric - 0.25) < 1e-5
q_test = 0.7
interaction = 2 * np.pi * coulomb / q_test
assert abs(1 + interaction * pi_numeric * q_test / hv - eps) < 1e-3


def lattice_ratio(q, n=1500):
    """Honeycomb tight-binding polarisability divided by q/(4 hbar v), q along a bond."""
    hop = 2 * hv / (3 * bond)
    delta = bond * np.array([[1, 0], [-0.5, 3**0.5 / 2], [-0.5, -3**0.5 / 2]])
    cell = np.array([delta[0] - delta[1], delta[0] - delta[2]])
    recip = 2 * np.pi * np.linalg.inv(cell).T
    s = (np.arange(n) + 0.5) / n
    kx = s[:, None] * recip[0, 0] + s[None, :] * recip[1, 0]
    ky = s[:, None] * recip[0, 1] + s[None, :] * recip[1, 1]
    f1 = sum(np.exp(1j * (kx * d[0] + ky * d[1])) for d in delta)
    f2 = sum(np.exp(1j * ((kx + q) * d[0] + ky * d[1])) for d in delta)
    m1, m2 = abs(f1), abs(f2)
    cosine = (f1.conj() * f2).real / (m1 * m2)
    mean = np.mean((1 - cosine) / (hop * (m1 + m2)))
    area = abs(np.linalg.det(cell))
    return SPINS * mean / area / (q / (4 * hv))


lattice = {q: lattice_ratio(q) for q in (0.5, 1.0, 1 / core)}
assert abs(lattice[0.5] - 1) < 0.05
# the leading lattice correction is linear in q, so extrapolate it away
assert abs(2 * lattice[0.5] - lattice[1.0] - 1) < 0.02


def warm_polarisability(q, mu, kt):
    """Dirac polarisability (1/(eV nm^2)) at chemical potential mu, warmth kt,
    including transitions within each band."""
    n_nu, n_mu, top = 200, 4000, 30.0
    nu = (np.arange(n_nu) + 0.5) * np.pi / n_nu
    eta = ((np.arange(n_mu) + 0.5) * top / n_mu)[:, None]
    e1 = hv * q / 2 * (np.cosh(eta) + np.cos(nu))
    e2 = hv * q / 2 * (np.cosh(eta) - np.cos(nu))
    el1, el2 = expit(-(e1 - mu) / kt), expit(-(e2 - mu) / kt)
    ho1, ho2 = expit(-(e1 + mu) / kt), expit(-(e2 + mu) / kt)
    inter = (2 - ho1 - el2 - ho2 - el1) / (e1 + e2)
    intra = (el1 - el2 + ho1 - ho2) / (e2 - e1)
    f = q**2 / 4 * (np.sin(nu)**2 * inter + np.sinh(eta)**2 * intra)
    integral = 2 * f.sum() * (np.pi / n_nu) * (top / n_mu)
    return SPINS * VALLEYS * integral / (4 * np.pi**2)


# cold neutral limit, thermal long-wave limit, and cold doped limit
assert abs(warm_polarisability(1.0, 0.0, 1e-3 * hv) * 4 * hv - 1) < 1e-3
thermal_limit = 4 * np.log(2) * kT / (np.pi * hv**2)
assert abs(warm_polarisability(0.05 * kT / hv, 0, kT) / thermal_limit - 1) < 0.01
doped_limit = 2 * 0.2 / (np.pi * hv**2)
assert abs(warm_polarisability(0.2 / hv, 0.2, 0.004) / doped_limit - 1) < 0.01

# the sheet transform of 1/q is 1/r (source lifted by 0.5 for convergence)
transform = quad(lambda q: j0(2 * q) * np.exp(-0.5 * q), 0, 80, limit=400)[0]
assert abs(transform - 1 / np.hypot(2, 0.5)) < 1e-7


def crossed_levels(beta, j, log_radius, step=0.02):
    """Levels pulled below E = 0 in a disc, ln(R/r0) = log_radius.
    Staggered grid in ln r; core potential constant; upper component zero at R.
    The positive weight r does not alter the count of negative levels."""
    log_in = -6.0
    n = int(round((log_radius - log_in) / step))
    h = (log_radius - log_in) / (n + 0.5)
    x = log_in + h * (0.5 + 0.5 * np.arange(2 * n))
    diagonal = -beta * np.minimum(1.0, np.exp(x))
    off = np.empty(2 * n - 1)
    off[0::2] = 1 / h + j / 2
    off[1::2] = -1 / h + j / 2
    return int(np.sum(eigvalsh_tridiagonal(diagonal, off) < 0)) - n


def log_crossing(beta, m):
    """Derived ln(R/r0) at which level m (from 0) of lowest positive j crosses E = 0,
    for a flat core and 1/2 < beta < 2.4."""
    gamma = np.sqrt(beta**2 - 0.25)
    slope = j1(beta) / j0(beta)
    return (np.arctan2(gamma, beta * slope - 0.5) + m * np.pi) / gamma


beta1, beta2 = alpha / eps, 2 * alpha / eps
for beta in (0.55, beta2):
    for m in (0, 1):
        place = log_crossing(beta, m)
        assert crossed_levels(beta, 0.5, place - 0.05) == m
        assert crossed_levels(beta, 0.5, place + 0.05) == m + 1
assert crossed_levels(0.49, 0.5, 25.0) == 0
assert crossed_levels(beta1, 0.5, 25.0) == 0
assert crossed_levels(beta2, 1.5, 25.0) == 0

gamma2 = np.sqrt(beta2**2 - 0.25)
radius = [core * np.exp(log_crossing(beta2, m)) for m in (0, 1)]
z_critical = (1 / alpha + np.pi / 2) / 2
assert abs(z_critical * alpha / eps - 0.5) < 1e-12
v_single = coulomb * (2 - np.pi / 2) / hv * velocity   # Z = 1 at linear-screening threshold
alpha_single = alpha * velocity / v_single
assert abs(alpha_single / (1 + np.pi * alpha_single / 2) - 0.5) < 1e-12


def exchange_gain(coupling, cutoff_ratio):
    """Upper-cone exchange shift from the filled lower cone, divided by hbar v k,
    leaving out the part common to both cones."""
    def ring(x):
        m = 4 * x / (1 + x)**2
        return 2 * ((1 + x**2) * ellipk(m) / (1 + x) - (1 + x) * ellipe(m))
    inner = quad(ring, 0, 1, limit=200)[0]
    outer = quad(ring, 1, cutoff_ratio, limit=200)[0]
    return coupling * (inner + outer) / (4 * np.pi)


growth = exchange_gain(1.0, 300.0) - exchange_gain(1.0, 30.0)
assert abs(growth / (np.log(10) / 4) - 1) < 0.01
cell_area = 3 * 3**0.5 / 2 * bond**2
cutoff = np.sqrt((2 * np.pi)**2 / cell_area / (2 * np.pi))
gain = exchange_gain(alpha / eps, cutoff * radius[0])
alpha_fast = alpha / (1 + gain)
eps_fast = 1 + np.pi * alpha_fast / 2

fermi = hv * np.sqrt(np.pi * density_cm2 * 1e-14)
print(f"Dirac velocity: {velocity:.2e} m/s")
print(f"hbar v: {hv:.4f} eV nm")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"hbar v Pi/q by polar quadrature: {pi_numeric:.6f} (no unit)")
print(f"bare coupling alpha: {alpha:.4f} (no unit)")
print(f"dielectric constant eps: {eps:.4f} (no unit)")
print(f"linear induced charge at centre per Z: {-(1 - 1 / eps):.4f} e")
print(f"linearly screened coupling, Z=1: {beta1:.4f} (no unit)")
print(f"linearly screened coupling, Z=2: {beta2:.4f} (no unit)")
print(f"linear-screening threshold charge Zc: {z_critical:.4f} e")
print(f"velocity putting Z=1 at linear-screening threshold: {v_single:.3e} m/s")
print(f"core radius r0: {core:.2f} nm")
print(f"gamma, Z=2: {gamma2:.4f} (no unit)")
print(f"ratio of crossing radii, Z=2: {np.exp(np.pi / gamma2):.2f} (no unit)")
for m in (0, 1):
    print(f"lowest positive j, crossing radius {m + 1}, Z=2: {radius[m]:.2f} nm")
for disc in (1.0, 10.0, 200.0):
    counts = [crossed_levels(b, 0.5, np.log(disc / core)) for b in (beta1, beta2)]
    print(f"lowest positive j, levels crossed, R={disc:.0f} nm: Z=1 {counts[0]}, Z=2 {counts[1]}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {kT:.5f} eV")
print(f"thermal length hbar v/kT: {hv / kT:.2f} nm")
print(f"residual density: {density_cm2:.1e} cm^-2")
print(f"its Fermi energy at zero temperature: {fermi:.4f} eV")
for m in (0, 1):
    q = 1 / radius[m]
    warm = warm_polarisability(q, 0.0, kT) * 4 * hv / q
    doped = warm_polarisability(q, fermi, 0.02 * fermi) * 4 * hv / q
    print(f"Pi ratio to neutral cold, q=1/R{m + 1}, 300 K: {warm:.3f} (no unit)")
    print(f"Pi ratio, q=1/R{m + 1}, doped and cold: {doped:.3f} (no unit)")
for q, ratio in lattice.items():
    print(f"lattice/cone Pi ratio, q={q:.1f} nm^-1: {ratio:.4f} (no unit)")
print(f"exchange cutoff wavevector: {cutoff:.2f} nm^-1")
print(f"exchange shift without part common to both cones, over hbar v k at k=1/R1: {100 * gain:.1f} percent")
print(f"eps with v raised by that percentage: {eps_fast:.3f} (no unit)")
print(f"linear coupling with v raised by that percentage, Z=2: {2 * alpha_fast / eps_fast:.3f} (no unit)")
print(f"linear-screening Zc with v raised by that percentage: {(1 / alpha_fast + np.pi / 2) / 2:.3f} e")
print(f"linearly screened charge, Z=2: {2 / eps:.3f} e")
print(f"electrons held by one crossed level: {SPINS * VALLEYS} (count)")
print("OK")
```

It prints:

```
Dirac velocity: 1.00e+06 m/s
hbar v: 0.6582 eV nm
e^2/(4 pi eps0): 1.4400 eV nm
hbar v Pi/q by polar quadrature: 0.250000 (no unit)
bare coupling alpha: 2.1877 (no unit)
dielectric constant eps: 4.4364 (no unit)
linear induced charge at centre per Z: -0.7746 e
linearly screened coupling, Z=1: 0.4931 (no unit)
linearly screened coupling, Z=2: 0.9862 (no unit)
linear-screening threshold charge Zc: 1.0139 e
velocity putting Z=1 at linear-screening threshold: 9.390e+05 m/s
core radius r0: 0.50 nm
gamma, Z=2: 0.8501 (no unit)
ratio of crossing radii, Z=2: 40.27 (no unit)
lowest positive j, crossing radius 1, Z=2: 2.93 nm
lowest positive j, crossing radius 2, Z=2: 118.09 nm
lowest positive j, levels crossed, R=1 nm: Z=1 0, Z=2 0
lowest positive j, levels crossed, R=10 nm: Z=1 0, Z=2 1
lowest positive j, levels crossed, R=200 nm: Z=1 0, Z=2 2
temperature: 300 K
thermal energy: 0.02585 eV
thermal length hbar v/kT: 25.46 nm
residual density: 1.0e+11 cm^-2
its Fermi energy at zero temperature: 0.0369 eV
Pi ratio to neutral cold, q=1/R1, 300 K: 1.033 (no unit)
Pi ratio, q=1/R1, doped and cold: 1.008 (no unit)
Pi ratio to neutral cold, q=1/R2, 300 K: 16.396 (no unit)
Pi ratio, q=1/R2, doped and cold: 16.855 (no unit)
lattice/cone Pi ratio, q=0.5 nm^-1: 1.0012 (no unit)
lattice/cone Pi ratio, q=1.0 nm^-1: 1.0007 (no unit)
lattice/cone Pi ratio, q=2.0 nm^-1: 0.9917 (no unit)
exchange cutoff wavevector: 10.95 nm^-1
exchange shift without part common to both cones, over hbar v k at k=1/R1: 53.7 percent
eps with v raised by that percentage: 3.236 (no unit)
linear coupling with v raised by that percentage, Z=2: 0.880 (no unit)
linear-screening Zc with v raised by that percentage: 1.137 e
linearly screened charge, Z=2: 0.451 e
electrons held by one crossed level: 4 (count)
OK
```
